**Born-Huang coupled equations: G = div F + F·F and the kinetic operator −(1/2M)(∇+F)²**

For orthonormal electronic states φ_j(r;R) and nuclear mass M (atomic units), F_ij = ⟨φ_i|∇φ_j⟩ and G_ij = ⟨φ_i|∇²φ_j⟩ enter the nuclear equations as −(1/2M)(∇² + 2F·∇ + G); a complete basis gives G = div F + F·F, while a truncated set P gives G = div F + F_P·F_P − D with D ≥ 0 built from the omitted states. The program asserts the expansion of (∇+F)² symbolically and, by finite differences on a complex 4×4 Hamiltonian of two coordinates, the anti-Hermiticity of F, its gap-denominator formula, both forms of G, G − G† = 2 div F, the full and truncated curvature relations and the behaviour under phase changes. For a displaced and squeezed oscillator model it asserts that F and G from quadrature match ladder-operator formulas, and that twelve-state solutions in both forms match direct diagonalization on an (r,R) grid within 1e-8 hartree. It also asserts the ordering of the BO, Born-Huang and exact levels in this model, and that 2F∂ + G is Hermitian only when F′ is kept. The output shows ground-level errors of −1.1e-3 (BO), +8.1e-5, +3.6e-6 and +2.3e-7 hartree (one, two, three states), and −2.1e-5 hartree for the two-state square without D. For hydrogen 1s the closed forms of the bound and continuum terms are asserted against quadrature; they sum to 0.337017 + 0.662983 = −G₀₀ = 1 bohr⁻², and the diagonal correction is 59.765 cm⁻¹.

## Check in Python

```python
# Born-Huang equations, atomic units.  H = -(1/2M) grad^2 + H_el(R).
# phi_j(r;R): orthonormal electronic states, Psi = sum_j phi_j chi_j.
# F_ij = <phi_i|grad phi_j>, G_ij = <phi_i|grad^2 phi_j>, S_ij = <grad phi_i|.|grad phi_j>.
# Under test: [-(1/2M)(grad^2 + 2F.grad + G) + E_el] chi = E chi;
# complete basis: G = div F + F.F, kinetic operator -(1/2M)(grad+F)^2;
# truncated set P: G = div F + F_P.F_P - D, D = S - F_P^+.F_P >= 0.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import eigh, eigvals, block_diag
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from sympy.physics.hydrogen import R_nl

to_cm = pc['hartree-inverse meter relationship'][0] / 100

# ---- symbolic expansion of (grad+F)^2 for generic matrix fields in two dimensions
x, y = sp.symbols('x y')
Fs = [sp.Matrix(2, 2, lambda i, j: sp.Function(f'F{a}{i}{j}')(x, y)) for a in range(2)]
chi = sp.Matrix([sp.Function('c0')(x, y), sp.Function('c1')(x, y)])
res = sp.zeros(2, 1)
for Fa, q in zip(Fs, (x, y)):
    once = chi.diff(q) + Fa * chi
    res += once.diff(q) + Fa * once
    res -= chi.diff(q, 2) + 2 * Fa * chi.diff(q) + (Fa.diff(q) + Fa * Fa) * chi
assert res.expand() == sp.zeros(2, 1)

# ---- complex 4x4 electronic Hamiltonian, two nuclear coordinates, finite differences
rng = np.random.default_rng(7)
def herm():
    m = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    return 0.15 * (m + m.conj().T)
A0, A1, A2, A3 = np.diag([0, 1, 2.2, 3.5]), herm(), herm(), herm()
Hel = lambda p: A0 + p[0] * A1 + p[1] * A2 + p[0] * p[1] * A3
theta = lambda p: np.arange(1, 5) * (p[0] ** 2 + p[0] * np.sin(p[1]))
def states(p, g):
    U = np.linalg.eigh(Hel(p))[1]
    dg = np.diag(U)
    return U * (dg.conj() / abs(dg)) * np.exp(1j * g * theta(p))
hfd = 2e-3
def d1(f, p, a):
    e = hfd * np.eye(2)[a]
    return (8 * (f(p + e) - f(p - e)) - f(p + 2 * e) + f(p - 2 * e)) / (12 * hfd)
def d2(f, p, a):
    e = hfd * np.eye(2)[a]
    return (16 * (f(p + e) + f(p - e)) - f(p + 2 * e) - f(p - 2 * e) - 30 * f(p)) / (12 * hfd ** 2)
p0 = np.array([0.3, -0.2])
dag = lambda m: m.conj().T
tol = 1e-6   # nested differences: round-off near 1e-10, truncation below 1e-8
keep = {}
for g in (0, 1):
    U = lambda p: states(p, g)
    Ff = [lambda p, a=a: dag(U(p)) @ d1(U, p, a) for a in range(2)]
    F = [f(p0) for f in Ff]
    G = sum(dag(U(p0)) @ d2(U, p0, a) for a in range(2))
    S = sum(dag(d1(U, p0, a)) @ d1(U, p0, a) for a in range(2))
    div = sum(d1(Ff[a], p0, a) for a in range(2))
    E = np.linalg.eigvalsh(Hel(p0))
    off = ~np.eye(4, dtype=bool)
    for a in range(2):
        assert abs(F[a] + dag(F[a])).max() < tol
        hf = dag(U(p0)) @ d1(Hel, p0, a) @ U(p0) / (E[None, :] - E[:, None] + np.eye(4))
        assert abs(hf - F[a])[off].max() < tol
    err_full = abs(G - div - sum(f @ f for f in F)).max()
    assert err_full < tol and abs(div).max() > 1e-2
    assert abs(G - dag(G) - 2 * div).max() < tol
    curl = d1(Ff[1], p0, 0) - d1(Ff[0], p0, 1)
    curl_full = abs(curl + F[0] @ F[1] - F[1] @ F[0]).max()
    assert curl_full < tol and abs(curl).max() > 1e-3
    P = [f[:2, :2] for f in F]
    Dsum = sum(dag(f[2:, :2]) @ f[2:, :2] for f in F)
    miss = G[:2, :2] - div[:2, :2] - sum(f @ f for f in P)
    assert abs(miss + Dsum).max() < tol and abs(miss).max() > 1e-3
    assert abs(S[:2, :2] - sum(dag(f) @ f for f in P) - Dsum).max() < tol
    assert np.linalg.eigvalsh(-(miss + dag(miss)) / 2).min() > -tol
    curlP = curl[:2, :2] + P[0] @ P[1] - P[1] @ P[0]
    assert abs(curlP + F[0][:2, 2:] @ F[1][2:, :2] - F[1][:2, 2:] @ F[0][2:, :2]).max() < tol
    assert abs(curlP).max() > 1e-4
    keep[g] = (F, np.diag(miss), np.diag(G))
for a in range(2):
    assert abs(np.diag(keep[1][0][a] - keep[0][0][a]) - 1j * d1(theta, p0, a)).max() < tol
assert abs(keep[1][1] - keep[0][1]).max() < tol
assert abs(keep[1][2] - keep[0][2]).max() > 1e-2
print(f"4x4 model: max|G-divF-F.F| full = {err_full:.1e}, 2 states = {abs(miss).max():.4f} bohr^-2")
print(f"4x4 model: max|curvature| full = {curl_full:.1e}, 2 states = {abs(curlP).max():.4f} bohr^-2")

# ---- example A: H_el = -1/2 d_r^2 + w(R)^2 (r-lam R)^2/2 + K R^2/2, w = w0 exp(beta R)
w0, beta, lam, K, M, nmax = 0.5, 0.2, 1.0, 0.1, 100.0, 12
omega = lambda R: w0 * np.exp(beta * R)
rs, Rs = sp.symbols('r R', real=True)
ws = w0 * sp.exp(beta * Rs / 2) ** 2
sq = sp.sqrt(w0) * sp.exp(beta * Rs / 2)
ts = sq * (rs - lam * Rs)
funcs = []
for n in range(nmax):
    norm = 1 / np.sqrt(np.sqrt(np.pi) * 2.0 ** n * float(sp.factorial(n)))
    ph = norm * w0 ** 0.25 * sp.exp(beta * Rs / 4) * sp.hermite(n, ts) * sp.exp(-ts ** 2 / 2)
    dph = ph.diff(Rs)
    funcs.append(sp.lambdify((rs, Rs), [ph, dph, dph.diff(Rs)], 'numpy', cse=True))
tq, wq = np.polynomial.hermite.hermgauss(40)
def by_quadrature(R):
    s = np.sqrt(omega(R))
    wt = wq * np.exp(tq ** 2) / s
    v = np.array([f(lam * R + tq / s, R) for f in funcs])
    a0, a1, a2 = v[:, 0], v[:, 1], v[:, 2]
    return (a0 * wt) @ a0.T, (a0 * wt) @ a1.T, (a0 * wt) @ a2.T, (a1 * wt) @ a1.T
low = np.diag(np.sqrt(np.arange(1, nmax + 2)), 1)   # two extra states close the band
def by_ladder(R):
    c = -lam * np.sqrt(omega(R) / 2) * (low - low.T)
    return c + beta / 4 * (low @ low - low.T @ low.T), beta / 2 * c
def fourier_d1(N, h):
    k = 2 * np.pi * np.fft.fftfreq(N, h)
    return np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(N), axis=0), axis=0).real
NR, hR, Nr, hr = 49, 0.2, 47, 0.5
Rg, rg = -5.4 + hR * np.arange(NR), -12 + hr * np.arange(Nr)
Fg, Gg, Sg, dFg, worst = [], [], [], [], 0.0
for R in Rg:
    O, Fq, Gq, Sq = by_quadrature(R)
    Fl, dFl = by_ladder(R)
    assert abs(O - np.eye(nmax)).max() < 1e-9
    assert abs(Fq - Fl[:nmax, :nmax]).max() < 1e-9
    worst = max(worst, abs(Gq - (dFl + Fl @ Fl)[:nmax, :nmax]).max())
    Fg.append(Fq); Gg.append(Gq); Sg.append(Sq); dFg.append(dFl[:nmax, :nmax])
assert worst < 1e-8
_, F0, G0, S0 = by_quadrature(0.0)
dF0 = (by_quadrature(1e-4)[1] - by_quadrature(-1e-4)[1]) / 2e-4
assert abs(dF0 - by_ladder(0.0)[1][:nmax, :nmax]).max() < 1e-6
FF0 = F0 @ F0
D2s = S0[:2, :2] - F0[:2, :2].T @ F0[:2, :2]
assert abs(G0[0, 1]) < 1e-10 and abs(G0[1, 0]) > 1e-2
z = lambda v: round(float(v), 6) + 0.0
print(f"A: w0={w0} hartree, beta={beta} bohr^-1, lam={lam}, K={K} hartree/bohr^2, M={M} m_e")
print(f"A: grids R {Rg[0]:.1f}..{Rg[-1]:.1f} bohr ({NR}), r {rg[0]:.1f}..{rg[-1]:.1f} bohr ({Nr})")
print(f"A: max|G - F' - F.F| over R grid, {nmax} states = {worst:.1e} bohr^-2")
print(f"A R=0: F01={z(F0[0,1])} F02={z(F0[0,2])} F12={z(F0[1,2])} F13={z(F0[1,3])} bohr^-1")
for i, j in ((0, 0), (0, 1), (1, 0), (1, 1)):
    print(f"A R=0: ij={i}{j} F'={z(dF0[i,j])} FF={z(FF0[i,j])} G={z(G0[i,j])} D(n=2)={z(D2s[i,j])} bohr^-2")
print(f"A R=0: DBOC = {-G0[0,0]/(2*M):.6f} hartree = {-G0[0,0]/(2*M)*to_cm:.1f} cm^-1")

DR, Dr = fourier_d1(NR, hR), fourier_d1(Nr, hr)
V = 0.5 * omega(Rg)[:, None] ** 2 * (rg[None, :] - lam * Rg[:, None]) ** 2 + 0.5 * K * Rg[:, None] ** 2
Hx = np.kron(-DR @ DR / (2 * M), np.eye(Nr)) + np.kron(np.eye(NR), -Dr @ Dr / 2) + np.diag(V.ravel())
E_exact = eigh((Hx + Hx.T) / 2, eigvals_only=True, subset_by_index=[0, 2])
blk = lambda arr, n: block_diag(*[m[:n, :n] for m in arr])
def surfaces(n):
    return np.diag((omega(Rg)[:, None] * (np.arange(n) + 0.5) + 0.5 * K * Rg[:, None] ** 2).ravel())
def born_huang(n):
    Dn = np.kron(DR, np.eye(n))
    ev = eigvals(-(Dn @ Dn + 2 * blk(Fg, n) @ Dn + blk(Gg, n)) / (2 * M) + surfaces(n))
    ev = ev[np.argsort(ev.real)][:3]
    assert abs(ev.imag).max() < 1e-9
    return ev.real
def square_form(n, with_D):
    A = np.kron(DR, np.eye(n)) + blk(Fg, n)
    H = -A @ A / (2 * M) + surfaces(n)
    if with_D:
        H = H + (blk(Sg, n) - blk(Fg, n).T @ blk(Fg, n)) / (2 * M)
    return eigh((H + H.T) / 2, subset_by_index=[0, 2])
E_BO = eigh(-DR @ DR / (2 * M) + surfaces(1), eigvals_only=True)[:3]
E_BH = {n: born_huang(n) for n in (1, 2, 3, nmax)}
E_sq = {n: square_form(n, False)[0] for n in (1, 2, nmax)}
assert abs(E_BH[nmax] - E_exact).max() < 1e-8 and abs(E_sq[nmax] - E_exact).max() < 1e-8
for n in (1, 2, 3):
    assert abs(square_form(n, True)[0] - E_BH[n]).max() < 1e-8
assert abs(E_sq[1] - E_BO).max() < 1e-8
assert (E_BO < E_exact).all() and (E_BH[1] > E_BH[2]).all() and (E_BH[2] > E_BH[3]).all()
assert (E_BH[3] > E_exact - 1e-9).all()
assert (E_sq[2] < E_BH[2]).all() and E_sq[2][0] < E_exact[0] - 1e-6
show = lambda lab, e: print(f"A {lab}: " + " ".join(f"{v:.9f}" for v in e) + " hartree")
show("exact 2D grid", E_exact); show("BO", E_BO)
for n in E_BH:
    show(f"Born-Huang n={n}", E_BH[n])
show("square no D n=2", E_sq[2]); show(f"square no D n={nmax}", E_sq[nmax])
for lab, e in (("BO", E_BO), ("BH n=1", E_BH[1]), ("BH n=2", E_BH[2]), ("BH n=3", E_BH[3]), ("square n=2", E_sq[2])):
    print(f"A ground-level error {lab}: {e[0]-E_exact[0]:.3e} hartree = {(e[0]-E_exact[0])*to_cm:.4f} cm^-1")
pop = (square_form(nmax, False)[1][:, 0].reshape(NR, nmax) ** 2).sum(0)
print(f"A ground-level weights: chi0 {pop[0]:.6f}, chi1 {pop[1]:.3e}, chi2 {pop[2]:.3e}")
# Hermiticity of 2F d + G on smooth test functions, and its loss without F'
gu, gv = np.exp(-2 * (Rg + 0.5) ** 2), np.exp(-2 * (Rg + 0.2) ** 2)
u, v = np.kron(gu, np.eye(nmax)[0]), np.kron(gv, np.eye(nmax)[1])
Dn, Fb = np.kron(DR, np.eye(nmax)), blk(Fg, nmax)
asym = lambda L: hR * (u @ L @ v - v @ L @ u)
a_full, a_cut = asym(2 * Fb @ Dn + blk(Gg, nmax)), asym(2 * Fb @ Dn + Fb @ Fb)
assert abs(a_full) < 1e-8 and abs(a_cut) > 1e-2
assert abs(a_cut + 2 * hR * sum(gu[a] * dFg[a][0, 1] * gv[a] for a in range(NR))) < 1e-8
print(f"A asymmetry of 2Fd+G: {abs(a_full):.1e}; with F' dropped: {a_cut:.5f} bohr^-1")

# ---- example B: hydrogen atom, phi = phi_1s(r - R); sum over p states of F.F
rho = sp.symbols('rho', positive=True)
s1 = sp.exp(-rho) / sp.sqrt(sp.pi)
G00 = float(sp.integrate(4 * sp.pi * rho ** 2 * s1 * (s1.diff(rho, 2) + 2 * s1.diff(rho) / rho), (rho, 0, sp.oo)))
bound2 = lambda n: 64 * n ** 3 / (n * n - 1.0) ** 3 * np.exp(2 * n * np.log1p(-2 / (n + 1.0)))
cont2 = lambda k: 64 / (1 + k * k) ** 3 * np.exp(-4 * np.arctan(k) / k) / (-np.expm1(-2 * np.pi / k))
for n in (2, 3, 4):
    f = sp.lambdify(rho, R_nl(n, 1, rho, 1) * 2 * sp.exp(-rho) * rho ** 2, 'numpy')
    In = quad(f, 0, 60, epsabs=1e-12, limit=200)[0]
    assert abs(In ** 2 - bound2(n)) < 1e-9
    print(f"B: I_n^2, n={n}: {In**2:.6f} bohr^-2")
xg, wg = np.polynomial.legendre.leggauss(100)
rr, ww = 18 * (xg + 1), 18 * wg
for k in (0.5, 1.5):
    uk = np.array([float(mp.re(mp.coulombf(1, -1 / k, k * float(t)))) for t in rr]) * np.sqrt(2 / (np.pi * k))
    Ik = np.sum(ww * uk * 2 * rr * np.exp(-rr))
    assert abs(Ik ** 2 / cont2(k) - 1) < 1e-6
    print(f"B: continuum density, k={k} bohr^-1: {Ik**2:.6f} bohr^-2/hartree")
Nb = 100000
bound = bound2(np.arange(2.0, Nb + 1)).sum() + 32 * np.exp(-4) / (Nb + 0.5) ** 2
cont = quad(lambda k: k * cont2(k), 0, np.inf, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
assert abs(G00 + bound + cont) < 1e-7 and abs(G00 + bound) > 0.5
Mp = pc['proton-electron mass ratio'][0]
Ebo, Ead, Eex = -0.5, -0.5 - G00 / (2 * Mp), -0.5 * Mp / (Mp + 1)
assert Ebo < Eex < Ead and Ead - Eex < 1 / Mp ** 2
print(f"B: G00 = {G00:.6f}, bound sum = {bound:.6f}, continuum = {cont:.6f} bohr^-2")
print(f"B: bound + continuum = {bound+cont:.8f} bohr^-2")
print(f"B: proton mass = {Mp:.4f} m_e; 1 hartree = {to_cm:.2f} cm^-1")
print(f"B: DBOC = {-G00/(2*Mp):.6e} hartree = {-G00/(2*Mp)*to_cm:.3f} cm^-1")
print(f"B: DBOC from bound states only = {bound/(2*Mp)*to_cm:.3f} cm^-1")
print(f"B: E_BO = {Ebo:.9f}, E_adiabatic = {Ead:.9f}, E_reduced mass = {Eex:.9f} hartree")
print(f"B: E_adiabatic - E_reduced mass = {Ead-Eex:.3e} hartree = {(Ead-Eex)*to_cm:.4f} cm^-1")
print("success")
```

It prints:

```
4x4 model: max|G-divF-F.F| full = 4.8e-09, 2 states = 0.0501 bohr^-2
4x4 model: max|curvature| full = 2.4e-09, 2 states = 0.0321 bohr^-2
A: w0=0.5 hartree, beta=0.2 bohr^-1, lam=1.0, K=0.1 hartree/bohr^2, M=100.0 m_e
A: grids R -5.4..4.2 bohr (49), r -12.0..11.0 bohr (47)
A: max|G - F' - F.F| over R grid, 12 states = 2.3e-12 bohr^-2
A R=0: F01=-0.5 F02=0.070711 F12=-0.707107 F13=0.122474 bohr^-1
A R=0: ij=00 F'=0.0 FF=-0.255 G=-0.255 D(n=2)=0.005 bohr^-2
A R=0: ij=01 F'=-0.05 FF=0.05 G=0.0 D(n=2)=-0.05 bohr^-2
A R=0: ij=10 F'=0.05 FF=0.05 G=0.1 D(n=2)=-0.05 bohr^-2
A R=0: ij=11 F'=0.0 FF=-0.765 G=-0.765 D(n=2)=0.515 bohr^-2
A R=0: DBOC = 0.001275 hartree = 279.8 cm^-1
A exact 2D grid: 0.256211819 0.289089840 0.321971367 hartree
A BO: 0.255123750 0.288161827 0.321203507 hartree
A Born-Huang n=1: 0.256292635 0.289337051 0.322385083 hartree
A Born-Huang n=2: 0.256215383 0.289094455 0.321977239 hartree
A Born-Huang n=3: 0.256212044 0.289090024 0.321971517 hartree
A Born-Huang n=12: 0.256211819 0.289089840 0.321971367 hartree
A square no D n=2: 0.256190372 0.289068553 0.321950449 hartree
A square no D n=12: 0.256211819 0.289089840 0.321971367 hartree
A ground-level error BO: -1.088e-03 hartree = -238.8036 cm^-1
A ground-level error BH n=1: 8.082e-05 hartree = 17.7370 cm^-1
A ground-level error BH n=2: 3.564e-06 hartree = 0.7821 cm^-1
A ground-level error BH n=3: 2.250e-07 hartree = 0.0494 cm^-1
A ground-level error square n=2: -2.145e-05 hartree = -4.7071 cm^-1
A ground-level weights: chi0 0.999837, chi1 1.597e-04, chi2 3.343e-06
A asymmetry of 2Fd+G: 9.8e-16; with F' dropped: 0.07826 bohr^-1
B: I_n^2, n=2: 0.234111 bohr^-2
B: I_n^2, n=3: 0.052734 bohr^-2
B: I_n^2, n=4: 0.020384 bohr^-2
B: continuum density, k=0.5 bohr^-1: 0.802740 bohr^-2/hartree
B: continuum density, k=1.5 bohr^-1: 0.137713 bohr^-2/hartree
B: G00 = -1.000000, bound sum = 0.337017, continuum = 0.662983 bohr^-2
B: bound + continuum = 1.00000000 bohr^-2
B: proton mass = 1836.1527 m_e; 1 hartree = 219474.63 cm^-1
B: DBOC = 2.723085e-04 hartree = 59.765 cm^-1
B: DBOC from bound states only = 20.142 cm^-1
B: E_BO = -0.500000000, E_adiabatic = -0.499727691, E_reduced mass = -0.499727840 hartree
B: E_adiabatic - E_reduced mass = 1.482e-07 hartree = 0.0325 cm^-1
success
```
